Power-law diffraction peaks of a vicinal surface from the fermion mapping of steps

Conventions. My steps run along y, and x_n(y) is the position of step n. The mean spacing is L. One step costs the free energy ∫dy (s/2)(dx_n/dy)², with stiffness s (energy per length). Each pair adds A/(x_i − x_j)² per unit y, with A ≥ 0. Steps don't cross, slopes are small, and the system is long in y. I write D = kT/(2s), a length, and g = As/(kT)².

For diffraction I work kinematically and treat step edges as identical line scatterers. The vertical wave-vector transfer times the step height is a multiple of 2π, so the height phases drop out. The in-plane transfer is (Q, κ) along (x, y).


PROBLEM 1. Turn the steps into quantum particles and find the parameter b.

Solution. Over a short length dy a free step has the weight exp[−s(Δx)²/(2kT dy)]. This is a Gaussian of variance kT dy/s = 2D dy, the kernel of exp(D dy ∂²/∂x²). With the pair energy included, the weight of the array propagates in y as exp(−yH), where

H = −D Σ_i ∂²/∂x_i² + Σ_(i<j) A/[kT (x_i − x_j)²].

So y plays the part of imaginary time. Dividing by D gives

H/D = −Σ_i ∂²/∂x_i² + Σ_(i<j) 2g/(x_i − x_j)².

The Calogero-Sutherland form writes the pair coefficient as 2λ(λ − 1), so λ(λ − 1) = g. I take the root with λ ≥ 1, whose wave function vanishes as |x_i − x_j|^λ at contact. With b = 2λ,

b = 1 + √(1 + 4g) = 1 + √(1 + 4As/(kT)²).

At A = 0 this gives λ = 1 and b = 2. The steps then interact through non-crossing alone. In one dimension I can antisymmetrise a wave function that vanishes at contact, which makes these steps free fermions.


PROBLEM 2. Find the free energy of the array as a function of step density.

Solution. I put N steps on a ring of circumference ℓ. Summing 1/x² over the periodic images gives (π/ℓ)²/sin²(πx/ℓ). In the scaled coordinate θ = πx/ℓ I try

Ψ = Π_(i<j) |sin(θ_i − θ_j)|^λ.

Let W = ln Ψ. Then

∂W/∂θ_i = λ Σ_(j≠i) cot(θ_i − θ_j),
Σ_i ∂²W/∂θ_i² = −2λ Σ_(i<j) 1/sin²(θ_i − θ_j).

Squaring the first line produces two kinds of terms. The squares use cot² = 1/sin² − 1. For the cross terms I group three steps at a time. The identity cot α cot β + cot β cot γ + cot γ cot α = 1 for α + β + γ = 0 makes each triple contribute −2λ². There are N(N−1)(N−2)/6 triples, so

Σ_i (∂W/∂θ_i)² = 2λ² Σ_(i<j) 1/sin²(θ_i − θ_j) − λ²N(N² − 1)/3.

Since Ψ''/Ψ = W'' + W'², the 1/sin² terms cancel against the interaction 2λ(λ − 1)/sin². What remains is the constant

E = D(π/ℓ)² λ² N(N² − 1)/3.

Ψ has no node inside an ordered sector x_1 < x_2 < … < x_N, so it is the ground state there. For a system long in y, E is the free energy per unit y divided by kT. At fixed density ρ = N/ℓ and large N, the energy per length in x is

e(ρ) = π²λ²Dρ³/3 = π²b²Dρ³/12.


PROBLEM 3. Find the long-distance fluctuations of the step spacing.

Solution. I set x_n(y) = nL + u(nL, y) and keep the terms quadratic in the gradients of u. As a premise, the long-wave displacements have the Gaussian weight

exp{−½ ∫dx dy [K_x (∂u/∂x)² + K_y (∂u/∂y)²]}.

Compression modulus: a uniform strain w = ∂u/∂x changes the spacing to L(1 + w). Per unit of unstrained length, the energy of Problem 2 becomes π²b²D/[12L³(1 + w)²]. Its second derivative at w = 0 is

K_x = π²b²D/(2L³).

Tilt modulus: I add a common slope, x_n → x_n + cy. All separations stay the same, so the pair energy does too. The line energy gains sc²/2 per step and unit y, plus a cross term that integrates to end-point displacements and vanishes when the untilted ends are fixed at equal x. Hence

K_y = s/(kT L) = 1/(2DL).

The two combinations I need are

√(K_x K_y) = πb/(2L²) and v = √(K_x/K_y) = πbD/L.

The Gaussian weight gives

⟨[u(r) − u(0)]²⟩ = ∫ d²k/(2π)² · 2(1 − cos k·r)/(K_x k_x² + K_y k_y²).

Rescaling k_y makes the denominator isotropic and brings out the factor 1/√(K_x K_y). The distance becomes R = √(x² + v²y²). With a short-wave cutoff Λ the angular integral leaves

⟨[u(r) − u(0)]²⟩ = [1/(π√(K_x K_y))] ∫₀^(ΛR) (1 − J₀(z)) dz/z.

For large Z = ΛR the integral is ln(Z/2) + γ plus vanishing terms, where γ is Euler's constant. Therefore

⟨[u(r) − u(0)]²⟩ = (2L²/(π²b)) ln(R/L) + constant.

For two steps at the same y, R = nL, and the leading term is

⟨(x_n − x_0 − nL)²⟩ ≃ (2L²/(π²b)) ln n.

The variance grows without bound, so the array has no long-range positional order. Stronger repulsion raises b and slows the growth.


PROBLEM 4. Find the line shape near Q = 2πm/L, with m = 1, 2, …

Solution. The intensity per step and unit step length is

I(Q, κ) = Σ_n ∫dy exp(−iκy) ⟨exp{−iQ[x_n(y) − x_0(0)]}⟩.

I write Q = 2πm/L + q. The phase exp(−iQnL) reduces to exp(−iqnL). For Gaussian u the remaining average is exp(−½Q²⟨(Δu)²⟩), and as q → 0 I may set Q = 2πm/L in it. The power of R is then

η = ½ (2πm/L)² · 2L²/(π²b) = 4m²/b,

and the average is C_m (R/L)^(−η) at large R. The amplitude C_m depends on short distances, which the elastic theory doesn't fix.

Near the peak I replace the sum over n by an integral over x = nL and use the coordinates (x, vy). With k = √(q² + κ²/v²),

I ≃ [C_m/(Lv)] ∫d²R (R/L)^(−η) exp(−ik·R).

To do the integral for 0 < η < 2, I write

R^(−η) = [1/Γ(η/2)] ∫₀^∞ dt t^(η/2−1) exp(−tR²).

The transform of each Gaussian is (π/t) exp(−k²/(4t)). The t integral then gives

∫d²R R^(−η) exp(−ik·R) = π 2^(2−η) [Γ(1 − η/2)/Γ(η/2)] k^(η−2).

So the singular part of the peak is

I ∝ k^(η−2), with η = 4m²/b and 0 < η < 2.

On the line κ = 0 this is |q|^(η−2). Three cases follow for C_m ≠ 0:

• b > 2m²: η < 2, and the peak diverges as a power law.
• b = 2m²: η = 2. The integral of R^(−2) over the plane grows logarithmically up to R ~ 1/k, so the peak diverges as ln(1/k).
• b < 2m²: η > 2. The integral converges at large R, and the intensity stays finite.

As an example, g = 2 gives b = 4. The first peak then has η = 1 and diverges as 1/k.

The border case is the one I need for A = 0: b = 2 and m = 1 give η = 2. Setting η − 2 = 0 in the power law would suggest a constant, but the coefficient Γ(1 − η/2) diverges there. I therefore calculate this case directly.


PROBLEM 5. Calculate the free-fermion diffraction pattern without the elastic theory.

Solution. At A = 0 the ground state is a Fermi sea filled up to k_F = π/L. Let ρ(x, y) = Σ_n δ(x − x_n(y)). Wick's theorem gives the connected density correlation as a hole times a particle:

⟨ρ(x, y)ρ(0, 0)⟩ − 1/L² = ∫_(|k|<k_F) dk/(2π) ∫_(|p|>k_F) dp/(2π) exp[i(p − k)x − D(p² − k²)|y|].

First I check the logarithm of Problem 3. At y = 0 and x ≠ 0 the correlation is −[sin(πx/L)/(πx)]². The variance of the number of steps in an interval nL is therefore

V(n) = n − 2∫₀^n dr (n − r)[sin(πr)/(πr)]².

Since 2∫₀^∞ dr [sin(πr)/(πr)]² = 1, the terms proportional to n leave a bounded remainder. The part with r in the numerator grows as (2/π²)∫dr sin²(πr)/r, which is (1/π²) ln n plus a constant. A displacement difference Δu changes the count by −Δu/L up to a bounded rounding, so the leading variance of Δu is (L²/π²) ln n. This equals (2L²/(π²b)) ln n at b = 2.

Now the full pattern. Let S(Q, κ) be the Fourier transform of the connected correlation, which equals I/L away from Q = κ = 0. The x integral sets p = k + Q. With Δ = D[(k + Q)² − k²] = DQ(Q + 2k), the y integral gives 2Δ/(Δ² + κ²):

S = ∫ dk/(2π) · 2Δ/(Δ² + κ²), over |k| < k_F and |k + Q| > k_F.

For κ ≠ 0 I may drop the second restriction. The map k → −k − Q sends the added region onto itself and reverses the sign of Δ, so that region contributes zero. With dΔ = 2DQ dk, the integral for Q > 0 is

S(Q, κ) = [1/(4πDQ)] ln{[D²Q²(Q + 2k_F)² + κ²]/[D²Q²(Q − 2k_F)² + κ²]}.

The first peak position is G = 2k_F = 2π/L. I set Q = G + q, and v = 2πD/L = DG, as in Problem 3 at b = 2. Near the peak

S ≃ (1/(2πv)) ln(2G/k), k = √(q² + κ²/v²).

This is the logarithm found from η = 2, now with its coefficient.

At Q = 2G, 3G, … and κ = 0, numerator and denominator in the logarithm are both positive, so S is smooth there. The singular amplitudes C_m left open in Problem 4 vanish for m ≥ 2 at A = 0.


PROBLEM 6. Apply this to a model vicinal semiconductor surface with A = 0, T = 900 K and L = 5 nm. Take an assumed stiffness s = 0.3 eV/nm.

Solution. The inputs give

D = kT/(2s) = 0.129 nm,
G = 2π/L = 1.26 nm⁻¹,
v = 2πD/L = 0.162.

On the line κ = 0, with Q = G(1 + δ) and δ > 0, the result of Problem 5 becomes

S = ln[(2 + δ)/δ]/[2πv(1 + δ)],

and its leading form is ln(2/δ)/(2πv). The model values are:

δ = q/G | S, full formula | S, leading form
0.1 | 2.71 | 2.94
0.01 | 5.14 | 5.19
0.001 | 7.44 | 7.45

Each tenfold approach to the peak adds ln 10/(2πv) = 2.26 to the leading form. A power law with η < 2 would multiply the intensity by 10^(2−η) instead. At the second-order position Q = 2G the full formula gives the finite value S = ln 3/(4πv) = 0.538.

For free-fermion steps the result is thus b = 2 and ⟨(x_n − x_0 − nL)²⟩ ≃ (L²/π²) ln n. The m = 1 peak has η = 2 and diverges logarithmically, and the higher orders have no singularity. Any repulsion A > 0 makes b > 2, and the elastic theory then turns the first peak into the power law k^(4/b − 2), provided C_1 ≠ 0.